# Friedrich-Wintgen Condition for Two Resonances Sharing One Radiation Channel: verification in Python

```python
"""Friedrich-Wintgen bound state in the continuum (BIC).

Two resonances f1, f2 (THz) with direct coupling kappa share one channel.
Their amplitude decay rates over 2 pi are g1, g2 (THz); s = +1 or -1 is the
relative sign of their radiation amplitudes. Time factor exp(-i 2 pi f t).
Result under test: one eigenmode of the effective matrix is lossless when
    sqrt(g1 g2) (f1 - f2) = s kappa (g1 - g2),
and the other mode then decays at g1 + g2. Quality factor Q = f / (2 gamma).
"""
import numpy as np
import sympy as sp
from scipy.constants import c
from scipy.optimize import minimize_scalar


def effective_matrix(f1, f2, kappa, g1, g2, s):
    cross = s * np.sqrt(g1 * g2)
    hermitian = np.array([[f1, kappa], [np.conj(kappa), f2]], dtype=complex)
    return hermitian - 1j * np.array([[g1, cross], [cross, g2]])


def slow_mode(matrix):
    """Return frequency and decay rate of the least damped eigenmode."""
    values = np.linalg.eigvals(matrix)
    best = values[np.argmax(values.imag)]
    return best.real, -best.imag


def required_detuning(kappa, g1, g2, s):
    return s * kappa * (g1 - g2) / np.sqrt(g1 * g2)


def search_detuning(kappa, g1, g2, s):
    """Find the detuning of least linewidth without using the condition."""
    def width(x):
        return slow_mode(effective_matrix(x, 0.0, kappa, g1, g2, s))[1]
    grid = np.linspace(-5, 5, 1001)
    start = grid[np.argmin([width(x) for x in grid])]
    found = minimize_scalar(width, bounds=(start - 0.011, start + 0.012),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, found.fun


# --- The condition, found by search for several parameter sets
for case in [(0.6, 0.4, 0.1, 1), (0.6, 0.4, 0.1, -1),
             (0.3, 0.2, 0.7, 1), (0.5, 0.3, 0.3, 1), (0.0, 0.4, 0.1, 1)]:
    place, least = search_detuning(*case)
    assert abs(place - required_detuning(*case)) < 1e-5
    assert abs(least) < 1e-10

# --- Necessity, from the characteristic polynomial at real frequency
w, w1, w2, k = sp.symbols("w w1 w2 k", real=True)
p1, p2 = sp.symbols("p1 p2", positive=True)  # square roots of decay rates
for sign in (1, -1):
    poly = sp.expand((w - w1 + sp.I * p1**2) * (w - w2 + sp.I * p2**2)
                     - (k - sp.I * sign * p1 * p2)**2)
    real_part, imag_part = poly.as_real_imag()
    root = sp.solve(sp.expand(imag_part), w)[0]
    mixing = (p1 * p2 * (w1 - w2) - sign * k * (p1**2 - p2**2))
    mixing = mixing / (p1**2 + p2**2)
    assert sp.simplify(real_part.subs(w, root) + mixing**2) == 0

# --- Worked example
f2, g1, g2, kappa, s = 193.4, 0.40, 0.10, 0.60, 1
gt = g1 + g2
detuning = required_detuning(kappa, g1, g2, s)
f1 = f2 + detuning
f_bic = f2 - s * kappa * np.sqrt(g2 / g1)
f_bright = f_bic + s * kappa * gt / np.sqrt(g1 * g2)
tuned = effective_matrix(f1, f2, kappa, g1, g2, s)
eigs = np.linalg.eigvals(tuned)
eigs = eigs[np.argsort(-eigs.imag)]
assert abs(eigs[0] - f_bic) < 1e-10
assert abs(eigs[1] - (f_bright - 1j * gt)) < 1e-10
assert abs(f_bic - (f1 - s * kappa * np.sqrt(g1 / g2))) < 1e-10
wavelength = c / (f_bic * 1e12) * 1e9
wavelength_bright = c / (f_bright * 1e12) * 1e9
# without the shared-channel cross term no lossless mode exists
separate = np.array([[f1 - 1j * g1, kappa], [kappa, f2 - 1j * g2]])
width_separate = slow_mode(separate)[1]
assert width_separate > 0.05


def leak_formula(error):
    """Leading leak when f1 misses its required value by error (THz)."""
    g = np.sqrt(g1 * g2) * error / gt
    return g**2 / (gt * (1 + kappa**2 / (g1 * g2)))


def leak_exact(error):
    return slow_mode(effective_matrix(f1 + error, f2, kappa, g1, g2, s))[1]


assert abs(leak_exact(0.005) / leak_formula(0.005) - 1) < 0.006
assert abs(leak_exact(0.05) / leak_formula(0.05) - 1) < 0.06
ratio = leak_exact(0.01) / leak_exact(0.005)
assert abs(ratio - 4) < 0.05

# --- Complex coupling: tuning the detuning alone cannot close the leak
phase = 0.2
twisted = kappa * np.exp(1j * phase)
_, least_twisted = search_detuning(twisted, g1, g2, s)
split = twisted.real * gt / np.sqrt(g1 * g2)
estimate = twisted.imag**2 * gt / (split**2 + gt**2)
assert abs(least_twisted / estimate - 1) < 0.10

# --- One-port reflection: unit modulus and phase winding
d = np.array([np.sqrt(g1), s * np.sqrt(g2)])
x = 1e-3 * np.sinh(np.linspace(-np.arcsinh(1e7), np.arcsinh(1e7), 20000))


def winding(error):
    h = effective_matrix(f1 - f_bic + error, f2 - f_bic, kappa, g1, g2, s)
    inverse = np.linalg.inv(x[:, None, None] * np.eye(2) - h)
    r = -1 + 2j * np.einsum("i,nij,j->n", d, inverse, d)
    assert np.max(np.abs(np.abs(r) - 1)) < 1e-6
    angle = np.unwrap(np.angle(r))
    return abs(angle[-1] - angle[0]) / (2 * np.pi)


turns_tuned, turns_off = winding(0.0), winding(0.5)
assert abs(turns_tuned - 1) < 1e-3 and abs(turns_off - 2) < 1e-3

# --- Microscopic test: two resonators at the end of a cavity chain
hop, sites = 10.0, 1200  # chain hopping (THz), number of cavities


def chain_population(error, start, times):
    """Population left in the two resonators; times in ps."""
    m = np.zeros((sites + 2, sites + 2))
    m[0, 0], m[1, 1] = f1 + error - f_bic, f2 - f_bic
    m[0, 1] = m[1, 0] = kappa
    m[0, 2] = m[2, 0] = np.sqrt(g1 * hop)
    m[1, 2] = m[2, 1] = s * np.sqrt(g2 * hop)
    j = np.arange(2, sites + 1)
    m[j, j + 1] = m[j + 1, j] = hop
    energy, vec = np.linalg.eigh(m)
    results = []
    for state in start:
        weight = vec[:2].T @ np.array(state)
        wave = np.exp(-2j * np.pi * np.outer(times, energy))
        amp = (wave * weight) @ vec[:2].T
        results.append(np.sum(np.abs(amp)**2, axis=1))
    return results


dark = np.array([np.sqrt(g2), -s * np.sqrt(g1)]) / np.sqrt(gt)
bright = np.array([np.sqrt(g1), s * np.sqrt(g2)]) / np.sqrt(gt)
times = np.concatenate([np.linspace(0.1, 0.6, 26), [5.0, 10.0, 15.0]])
pop_dark, pop_bright, pop_one = chain_population(
    0.0, [dark, bright, [1.0, 0.0]], times)
assert np.max(np.abs(pop_dark - 1)) < 1e-8
trapped = pop_one[-2]
assert abs(trapped - g2 / gt) < 1e-3
slope = np.polyfit(times[:26], np.log(pop_bright[:26]), 1)[0]
bright_chain = -slope / (4 * np.pi)
# a chain of finite bandwidth shifts this rate by about gt / (2 hop)
assert abs(bright_chain / gt - 1) < 0.05
late = np.linspace(3, 15, 61)
pop_off = chain_population(0.5, [dark], late)[0]
leak_chain = -np.polyfit(late, np.log(pop_off), 1)[0] / (4 * np.pi)
assert abs(leak_chain / leak_exact(0.5) - 1) < 0.03

# --- Only the zeroth order radiates (oxide on both sides)
period, n_oxide, angle_air = 700.0, 1.444, 10.0
sine = np.sin(np.radians(angle_air))
orders = [m for m in range(-4, 5)
          if abs(sine + m * wavelength / period) < n_oxide]
assert orders == [0]
period_max = wavelength / (n_oxide + sine)

# --- Effects left out, sized with rough inputs
length = 1e-3                    # array length (m)
v1, v2 = 0.25, -0.25             # group velocities over c
v_dark = (g2 * v1 + g1 * v2) / gt
h = 1e-4
up = slow_mode(effective_matrix(f1 + h*v1, f2 + h*v2, kappa, g1, g2, s))
dn = slow_mode(effective_matrix(f1 - h*v1, f2 - h*v2, kappa, g1, g2, s))
assert abs((up[0] - dn[0]) / (2 * h) - v_dark) < 1e-4
leak_edge = abs(v_dark) * c / (4 * np.pi * length) * 1e-12
q_loss = 1e5                     # absorption and scattering
leak_loss = f_bic / (2 * q_loss)
tilt = 0.05                      # mismatch of the two sides (rad)
theta = np.arctan2(s * np.sqrt(g2), np.sqrt(g1))
two_sided = tuned.real.astype(complex)
for t in (theta + tilt / 2, theta - tilt / 2):
    port = np.sqrt(gt / 2) * np.array([np.cos(t), np.sin(t)])
    two_sided -= 1j * np.outer(port, port)
leak_side = slow_mode(two_sided)[1]
assert abs(leak_side / (gt * np.sin(tilt / 2)**2) - 1) < 1e-6
err_fab = 0.05                   # fabrication error of f1 - f2 (THz)
dn_dt, n_si, fraction, warm = 1.8e-4, 3.48, 0.1, 20.0
err_heat = f_bic * fraction * dn_dt / n_si * warm
err_spread = abs(v1 - v2) * c / (2 * length) * 1e-12
err_all = err_fab + err_heat + err_spread
leak_detuned = leak_exact(err_all)
drift = (f_bright - f_bic) / f_bic   # relative change of g1/g2 assumed
shift = required_detuning(kappa, g1 * (1 + drift), g2, s) - detuning
leak_all = leak_edge + leak_loss + leak_side + leak_detuned
assert leak_edge > max(leak_loss, leak_side, leak_detuned)

print(f"f2 = {f2:.1f} THz, kappa = {kappa:.2f} THz, s = {s:+d}")
print(f"gamma1 = {g1:.2f} THz, gamma2 = {g2:.2f} THz")
print(f"Q of resonance 1 alone = {f1/(2*g1):.0f}")
print(f"Q of resonance 2 alone = {f2/(2*g2):.0f}")
print(f"required f1 - f2 = {detuning:.3f} THz, f1 = {f1:.3f} THz")
print(f"BIC frequency = {f_bic:.3f} THz")
print(f"BIC wavelength = {wavelength:.2f} nm")
print(f"BIC decay rate from eigenvalue = {abs(eigs[0].imag):.1e} THz")
print(f"bright frequency = {f_bright:.3f} THz")
print(f"bright wavelength = {wavelength_bright:.2f} nm")
print(f"bright decay rate = {-eigs[1].imag:.3f} THz")
print(f"bright Q = {f_bright/(2*gt):.0f}")
print(f"least decay, no cross term = {width_separate:.4f} THz")
for e in (0.005, 0.05, 0.5):
    fr, lk = slow_mode(effective_matrix(f1 + e, f2, kappa, g1, g2, s))
    print(f"f1 error {e:.3f} THz: leak exact {lk:.3e}, "
          f"formula {leak_formula(e):.3e} THz, Q {fr/(2*lk):.2e}")
print(f"leak ratio for doubled error (0.005 to 0.01) = {ratio:.3f}")
print(f"kappa phase = {phase:.1f} rad: least leak = "
      f"{least_twisted:.3e} THz, estimate {estimate:.3e} THz")
print(f"phase turns of r: tuned {turns_tuned:.3f}, "
      f"f1 error 0.5 THz {turns_off:.3f}")
print(f"chain: hopping = {hop:.0f} THz, cavities = {sites}")
print(f"chain: dark population at 15 ps = {pop_dark[-1]:.6f}")
print(f"chain: trapped from resonator 1 at 10 ps = {trapped:.4f}")
print(f"predicted trapped fraction = {g2/gt:.4f}")
print(f"chain: bright decay rate = {bright_chain:.4f} THz")
print(f"chain: leak at f1 error 0.5 THz = {leak_chain:.3e} THz")
print(f"period = {period:.0f} nm, limit = {period_max:.0f} nm")
print(f"oxide index = {n_oxide:.3f}, air angle = {angle_air:.0f} deg")
print(f"open diffraction orders = {orders}")
print(f"rough array length = {length*1e3:.1f} mm")
print(f"rough group velocities = {v1:+.2f} c, {v2:+.2f} c")
print(f"dark group velocity = {v_dark:+.3f} c")
print(f"transit rate of packet crossing full length = {leak_edge:.2e} THz, "
      f"Q = {f_bic/(2*leak_edge):.2e}")
print(f"rough absorption/scattering Q = {q_loss:.0e}, "
      f"rate = {leak_loss:.2e} THz")
print(f"side mismatch = {tilt:.2f} rad, leak = {leak_side:.2e} THz")
print(f"fabrication detuning = {err_fab:.3f} THz")
print(f"thermo-optic = {dn_dt:.1e} /K, silicon index = {n_si:.2f}")
print(f"silicon fraction difference = {fraction:.1f}, rise = {warm:.0f} K")
print(f"thermal detuning at fixed wavevector = {err_heat:.3f} THz")
print(f"wavevector-spread detuning = {err_spread:.3f} THz")
print(f"summed detuning = {err_all:.3f} THz, "
      f"leak = {leak_detuned:.2e} THz")
print(f"assumed change of gamma1/gamma2 = {100*drift:.2f} percent")
print(f"resulting shift of required detuning = {shift:.4f} THz")
print(f"sum of rough rates for that packet = {leak_all:.2e} THz, "
      f"Q = {f_bic/(2*leak_all):.2e}")
print("done: every assertion held")
```

Running it gives:

```
f2 = 193.4 THz, kappa = 0.60 THz, s = +1
gamma1 = 0.40 THz, gamma2 = 0.10 THz
Q of resonance 1 alone = 243
Q of resonance 2 alone = 967
required f1 - f2 = 0.900 THz, f1 = 194.300 THz
BIC frequency = 193.100 THz
BIC wavelength = 1552.52 nm
BIC decay rate from eigenvalue = 5.3e-15 THz
bright frequency = 194.600 THz
bright wavelength = 1540.56 nm
bright decay rate = 0.500 THz
bright Q = 195
least decay, no cross term = 0.1588 THz
f1 error 0.005 THz: leak exact 7.971e-07, formula 8.000e-07 THz, Q 1.21e+08
f1 error 0.050 THz: leak exact 7.716e-05, formula 8.000e-05 THz, Q 1.25e+06
f1 error 0.500 THz: leak exact 5.558e-03, formula 8.000e-03 THz, Q 1.74e+04
leak ratio for doubled error (0.005 to 0.01) = 3.986
kappa phase = 0.2 rad: least leak = 2.868e-03 THz, estimate 2.946e-03 THz
phase turns of r: tuned 1.000, f1 error 0.5 THz 2.000
chain: hopping = 10 THz, cavities = 1200
chain: dark population at 15 ps = 1.000000
chain: trapped from resonator 1 at 10 ps = 0.2000
predicted trapped fraction = 0.2000
chain: bright decay rate = 0.5115 THz
chain: leak at f1 error 0.5 THz = 5.548e-03 THz
period = 700 nm, limit = 960 nm
oxide index = 1.444, air angle = 10 deg
open diffraction orders = [0]
rough array length = 1.0 mm
rough group velocities = +0.25 c, -0.25 c
dark group velocity = -0.150 c
transit rate of packet crossing full length = 3.58e-03 THz, Q = 2.70e+04
rough absorption/scattering Q = 1e+05, rate = 9.65e-04 THz
side mismatch = 0.05 rad, leak = 3.12e-04 THz
fabrication detuning = 0.050 THz
thermo-optic = 1.8e-04 /K, silicon index = 3.48
silicon fraction difference = 0.1, rise = 20 K
thermal detuning at fixed wavevector = 0.020 THz
wavevector-spread detuning = 0.075 THz
summed detuning = 0.145 THz, leak = 6.05e-04 THz
assumed change of gamma1/gamma2 = 0.78 percent
resulting shift of required detuning = 0.0058 THz
sum of rough rates for that packet = 5.46e-03 THz, Q = 1.77e+04
done: every assertion held
```
